# Slowest Capture Rate of an Absorbing Sphere in a Spherical Cell: a numerical check

```python
"""Slowest diffusion-limited capture rate in a spherical cell.
Result under test: k = (3 D r / R^3) * (1 + 9 r / (5 R) + ...)
D: diffusivity; r: radius of the perfectly absorbing central sphere;
R: radius of the cell, whose outer wall passes no flux; eps = r/R.
Scaled work uses R = 1 and D = 1, so that k = x^2 with x = lambda R.
"""
from itertools import product
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve, solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.spatial import cKDTree
from scipy.special import erfc


def mode_root(eps, index=0):
    """Root x of tan(x(1-eps)) = x, counted from the smallest positive one."""
    def mismatch(x):
        return x * np.cos(x * (1 - eps)) - np.sin(x * (1 - eps))
    low = np.sqrt(eps) if index == 0 else index * np.pi / (1 - eps)
    high = (index + 0.5) * np.pi / (1 - eps)
    return brentq(mismatch, low, high, xtol=1e-14)


def mode_weight(eps, x):
    """Share of a uniform initial filling carried by the slowest mode."""
    return 6 * (eps / x)**2 / ((1 - eps**3) * (1 - eps - 1 / (1 + x**2)))


def mean_time(eps):
    """Volume average of the mean capture time, in units R^2/D."""
    return (1 / (3 * eps) + eps**2 / 6
            - ((1 - eps**2) / 2 + (1 - eps**5) / 10) / (1 - eps**3))


def finite_volume(eps, n, slip=0.0):
    """Shell volumes and flux matrix (diagonal, off-diagonal), both over 4 pi.
    slip is the length c/c' at the sink surface; zero means full absorption."""
    s = np.geomspace(eps, 1, n + 1)
    faces = np.sqrt(s[:-1] * s[1:])
    volume = (np.append(faces[1:], 1.0)**3 - faces**3) / 3
    resistance = 1 / s[:-1] - 1 / s[1:]
    resistance[0] += slip / eps**2
    g = 1 / resistance
    diagonal = g.copy()
    diagonal[:-1] += g[1:]
    return volume, diagonal, -g[1:]


def numerical_modes(eps, n=800, slip=0.0):
    """Two lowest radial rates and the weight of the slowest mode."""
    vol, d, off = finite_volume(eps, n, slip)
    rates, vectors = eigh_tridiagonal(
        d / vol, off / np.sqrt(vol[:-1] * vol[1:]),
        select='i', select_range=(0, 1))
    weight = (np.sqrt(vol) @ vectors[:, 0])**2 / vol.sum()
    return rates, weight


def numerical_mean_time(eps, n=800):
    vol, d, off = finite_volume(eps, n)
    band = np.zeros((3, n))
    band[0, 1:], band[1], band[2, :-1] = off, d, off
    return vol @ solve_banded((1, 1), band, vol) / vol.sum()


# Example: rough round values, regime of a fast metal in silicon
D = 1e-7              # cm^2/s
T = 850.0             # K
r_nm = 60.0           # precipitate radius
density = 1e10        # precipitates per cm^3
metal = 1e13          # initial metal atoms per cm^3
E_act = 0.7           # eV, activation energy of D
jump_nm = 0.25        # atomic jump length
permittivity = 12.0   # relative
wafer_cm = 0.07       # wafer thickness
atom_nm3 = 0.02       # volume per captured metal atom
oxygen_in_oxide = 4.4e22  # oxygen atoms per cm^3 of oxide

r = r_nm * 1e-7
R = (3 / (4 * np.pi * density))**(1 / 3)
eps = r / R
x1, x2 = mode_root(eps), mode_root(eps, 1)
k_lead = 3 * D * r / R**3
k_first = k_lead * (1 + 9 * eps / 5)
k_full = D * x1**2 / R**2
k_second = D * x2**2 / R**2
weight = mode_weight(eps, x1)
t99 = np.log(100 * weight) / k_full

# Eigenvalues, weight and mean time against the discretized equation
for e in (eps, 0.05, 0.2):
    x = mode_root(e)
    rates, w = numerical_modes(e)
    assert abs(rates[0] / x**2 - 1) < 1e-4
    assert abs(rates[1] / mode_root(e, 1)**2 - 1) < 1e-3
    assert abs(w - mode_weight(e, x)) < 1e-4
    assert abs(numerical_mean_time(e) / mean_time(e) - 1) < 1e-4
    assert x**2 <= 1 / mean_time(e)
fv_rate = numerical_modes(eps)[0][0]

# Series coefficients from high-precision roots at very small eps
mp.mp.dps = 50
tiny = mp.mpf('1e-5')
root = mp.findroot(lambda z: (z * mp.cos(z * (1 - tiny))
                              - mp.sin(z * (1 - tiny))) / z**3,
                   mp.sqrt(3 * tiny))
first_coef = (root**2 / (3 * tiny) - 1) / tiny
second_coef = (first_coef - mp.mpf(9) / 5) / tiny
time_coef = (1 - 3 * 1e-4 * mean_time(1e-4)) / 1e-4
assert abs(first_coef - 1.8) < 1e-4
assert abs(second_coef - mp.mpf(459) / 175) < 1e-3
assert abs(time_coef - 1.8) < 1e-3

# Time integration from a uniform filling to the predicted 1% time
vol, d, off = finite_volume(eps, 300)
operator = diags([-off / vol[1:], -d / vol, -off / vol[:-1]],
                 [-1, 0, 1], format='csc')
run = solve_ivp(lambda t, c: operator @ c, (0, t99 * D / R**2),
                np.ones(300), method='BDF', jac=operator,
                rtol=1e-7, atol=1e-10)
assert run.success
remaining = vol @ run.y[:, -1] / vol.sum()
assert abs(remaining / 0.01 - 1) < 3e-3

# Sink arrangement: periodic unit box, point-like sinks, Ewald sums
alpha = 6.0
modes = np.array(list(product(range(-7, 8), repeat=3)))
modes = modes[len(modes) // 2 + 1:]
modes = modes[(modes**2).sum(axis=1) <= 49]
waves = 2 * np.pi * modes
k2 = (waves**2).sum(axis=1)
ewald = 2 * np.exp(-k2 / (4 * alpha**2)) / k2


def cell_radius(count):
    return (3 / (4 * np.pi * count))**(1 / 3)


def array_ratio(positions):
    """Inverse mean capture time divided by 4 pi D r n."""
    count = len(positions)
    radius = eps * cell_radius(count)
    gap = positions[:, None, :] - positions[None, :, :]
    gap -= np.round(gap)
    distance = np.sqrt((gap**2).sum(axis=2))
    np.fill_diagonal(distance, 1.0)
    green = erfc(alpha * distance) / (4 * np.pi * distance)
    np.fill_diagonal(green, 1 / (4 * np.pi * radius)
                     - alpha / (2 * np.pi**1.5))
    phase = positions @ waves.T
    c, s = np.cos(phase), np.sin(phase)
    green += (c * ewald) @ c.T + (s * ewald) @ s.T - 1 / (4 * alpha**2)
    return solve(green, np.ones(count)).sum() / (4 * np.pi * radius * count)


def random_ratio(count, samples, rng):
    values = []
    while len(values) < samples:
        positions = rng.random((count, 3))
        tree = cKDTree(positions, boxsize=1.0)
        if not tree.query_pairs(2 * eps * cell_radius(count)):
            values.append(array_ratio(positions))
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(samples)


cubic = array_ratio(np.zeros((1, 3)))
cubic27 = array_ratio(np.array(list(product(range(3), repeat=3))) / 3)
assert abs(cubic - cubic27) < 1e-5
cubic_coef = (1 - 1 / cubic) / eps
assert abs(cubic_coef - 1.8) < 0.1
rng = np.random.default_rng(7)
rand_small, err_small = random_ratio(216, 40, rng)
rand_large, err_large = random_ratio(512, 40, rng)
cell_gain = k_full / k_lead - 1
assert rand_large - 1 < cell_gain / 2
assert abs(rand_large - rand_small) < 0.01

# Other neglected effects
kT = const.k * T / const.e
hot = np.exp(E_act / kT * (1 - T / (T + 10))) - 1
slip_rate = numerical_modes(eps, slip=jump_nm / r_nm * eps)[0][0]
slip_loss = 1 - slip_rate / fv_rate
assert abs(slip_loss - jump_nm / (r_nm + jump_nm)) < 4e-4
coulomb_nm = const.e / (4 * np.pi * const.epsilon_0
                        * permittivity * kT) * 1e9
# variable y = r/rho maps the outside of the sphere to 0 < y < 1
charged_radius = r_nm / quad(lambda y: np.exp(-coulomb_nm * y / r_nm), 0, 1)[0]
assert abs(charged_radius - coulomb_nm
           / (1 - np.exp(-coulomb_nm / r_nm))) < 1e-8 * r_nm
charge_gain = charged_radius / r_nm - 1
m = 400
slab = eigh_tridiagonal(np.full(m - 1, 2.0 * m**2),
                        np.full(m - 2, -1.0 * m**2), eigvals_only=True,
                        select='i', select_range=(0, 0))[0]
assert abs(slab / np.pi**2 - 1) < 1e-4
face_rate = np.pi**2 * D / wafer_cm**2
sphere_nm3 = 4 * np.pi * r_nm**3 / 3
atoms_per_sink = metal / density
growth = (1 + atoms_per_sink * atom_nm3 / sphere_nm3)**(1 / 3) - 1
oxygen = oxygen_in_oxide * eps**3

print(f"Diffusivity D = {D:.1e} cm^2/s")
print(f"Temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"Sink radius r = {r_nm:.0f} nm")
print(f"Sink density = {density:.1e} cm^-3")
print(f"Initial metal = {metal:.1e} cm^-3")
print(f"Cell radius R = {R * 1e7:.1f} nm")
print(f"r/R = {eps:.5f}")
print(f"Oxygen held in precipitates = {oxygen:.2e} cm^-3")
print(f"(oxide taken with {oxygen_in_oxide:.1e} O atoms per cm^3)")
print(f"Slowest root x = {x1:.6f}; second root = {x2:.5f}")
print(f"Leading rate 3Dr/R^3 = {k_lead:.6f} 1/s")
print(f"First-order rate = {k_first:.6f} 1/s")
print(f"Full cell rate = {k_full:.6f} 1/s")
print(f"Finite-volume rate = {fv_rate * D / R**2:.6f} 1/s")
print(f"Correction 9r/(5R) = {180 * eps:.3f} %")
print(f"Full correction = {100 * cell_gain:.3f} %")
print(f"First-order rate error = {100 * (k_first / k_full - 1):.4f} %")
print(f"Mean capture time = {mean_time(eps) * R**2 / D:.4f} s")
print(f"Inverse full rate = {1 / k_full:.4f} s")
print(f"Second radial-mode rate = {k_second:.3f} 1/s")
print(f"Second radial/slowest rate ratio = {k_second / k_full:.1f}")
print(f"Weight missing from slowest mode = {1 - weight:.3e}")
print(f"Time to 1% remaining = {t99:.3f} s")
print(f"Same time from leading rate = {np.log(100) / k_lead:.3f} s")
print(f"Integrated remaining fraction = {100 * remaining:.4f} %")
print(f"First series coefficient at r/R=1e-5: {float(first_coef):.6f}")
print(f"Second series coefficient: {float(second_coef):.5f}")
print(f"459/175 = {459 / 175:.5f}")
print(f"Mean-time coefficient at r/R=1e-4: {time_coef:.5f}")
print("r/R, full k/(3Dr/R^3), first-order value, error in %")
for e in (0.01, 0.05, 0.1, 0.2):
    full = mode_root(e)**2 / (3 * e)
    line = 1 + 9 * e / 5
    print(f"  {e:.2f}  {full:.5f}  {line:.5f}  {100 * (line / full - 1):.3f}")
print(f"Simple cubic sinks: coefficient of r/R = {cubic_coef:.4f}")
print(f"Simple cubic sinks: correction = {100 * (cubic - 1):.3f} %")
print(f"Random, 216 sinks: correction = {100 * (rand_small - 1):.3f} %")
print(f"  standard error = {100 * err_small:.3f} %")
print(f"Random, 512 sinks: correction = {100 * (rand_large - 1):.3f} %")
print(f"  standard error = {100 * err_large:.3f} %")
print(f"Box-size shift = {100 * (rand_large - rand_small):.3f} %")
print(f"Activation energy = {E_act:.2f} eV; +10 K: rate +{100 * hot:.2f} %")
print(f"Slip length {jump_nm:.2f} nm: rate -{100 * slip_loss:.3f} %")
print(f"Relative permittivity = {permittivity:.1f}")
print(f"Coulomb length = {coulomb_nm:.3f} nm")
print(f"One attracting charge, no carrier screening: radius +{100 * charge_gain:.3f} %")
print(f"Wafer thickness = {wafer_cm * 1e4:.0f} um")
print(f"Slowest face-loss rate = {face_rate:.3e} 1/s")
print(f"Slowest face-loss/capture rate (not the share of atoms lost) = {100 * face_rate / k_full:.3f} %")
print(f"Captured atoms per sink = {atoms_per_sink:.0f}")
print(f"Volume per captured atom = {atom_nm3:.3f} nm^3")
print(f"Sink radius growth = {100 * growth:.2e} %")
print("success")
```

Running it gives:

```
Diffusivity D = 1.0e-07 cm^2/s
Temperature = 850 K; kT = 0.07325 eV
Sink radius r = 60 nm
Sink density = 1.0e+10 cm^-3
Initial metal = 1.0e+13 cm^-3
Cell radius R = 2879.4 nm
r/R = 0.02084
Oxygen held in precipitates = 3.98e+17 cm^-3
(oxide taken with 4.4e+22 O atoms per cm^3)
Slowest root x = 0.254815; second root = 4.59377
Leading rate 3Dr/R^3 = 0.075398 1/s
First-order rate = 0.078226 1/s
Full cell rate = 0.078315 1/s
Finite-volume rate = 0.078314 1/s
Correction 9r/(5R) = 3.751 %
Full correction = 3.868 %
First-order rate error = -0.1127 %
Mean capture time = 12.7657 s
Inverse full rate = 12.7690 s
Second radial-mode rate = 25.453 1/s
Second radial/slowest rate ratio = 325.0
Weight missing from slowest mode = 2.619e-04
Time to 1% remaining = 58.800 s
Same time from leading rate = 61.078 s
Integrated remaining fraction = 1.0000 %
First series coefficient at r/R=1e-5: 1.800026
Second series coefficient: 2.62289
459/175 = 2.62286
Mean-time coefficient at r/R=1e-4: 1.80000
r/R, full k/(3Dr/R^3), first-order value, error in %
  0.01  1.01827  1.01800  -0.026
  0.05  1.09702  1.09000  -0.640
  0.10  1.21016  1.18000  -2.492
  0.20  1.50143  1.36000  -9.420
Simple cubic sinks: coefficient of r/R = 1.7601
Simple cubic sinks: correction = 3.807 %
Random, 216 sinks: correction = 0.705 %
  standard error = 0.052 %
Random, 512 sinks: correction = 0.671 %
  standard error = 0.036 %
Box-size shift = -0.034 %
Activation energy = 0.70 eV; +10 K: rate +11.75 %
Slip length 0.25 nm: rate -0.431 %
Relative permittivity = 12.0
Coulomb length = 1.638 nm
One attracting charge, no carrier screening: radius +1.371 %
Wafer thickness = 700 um
Slowest face-loss rate = 2.014e-04 1/s
Slowest face-loss/capture rate (not the share of atoms lost) = 0.257 %
Captured atoms per sink = 1000
Volume per captured atom = 0.020 nm^3
Sink radius growth = 7.37e-04 %
success
```
